# Elemental Reference Shifts and Chemical Equilibrium in Silicon Epitaxy: a numerical check

```python
"""Element reference shifts and chemical equilibrium in silicon epitaxy.

Result under test: adding sum_e a_ie*c_e to the standard Gibbs energy g_i of
EVERY species (a_ie atoms of element e in species i) leaves equilibrium
unchanged. If gas and solid carry different shifts, only the mismatch D per
formula unit of solid matters; it acts as a solid activity exp(D/kT).
Energies are in eV per particle, amounts are per mole of feed gas, and the net
deposit may be negative (etching of the substrate). Yield = deposit / Si fed.
All thermochemical inputs are rough, rounded values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, root

K_B = const.k / const.e
T, T_REF = 1400.0, 298.15
KT = K_B * T
P_TORR = 760.0
P_BAR = P_TORR * const.torr / const.bar
X_FEED = 0.01
SOLID = 2

# name: (Si, H, Cl atoms), formation enthalpy in eV, formation entropy in eV/K
DATA = {
    "H2": ((0, 2, 0), 0.0, 0.0),
    "HCl": ((0, 1, 1), -0.97, 0.00007),
    "Si(s)": ((1, 0, 0), 0.0, 0.0),
    "SiCl4": ((1, 0, 4), -6.85, -0.00133),
    "SiHCl3": ((1, 1, 3), -5.15, -0.00110),
    "SiH2Cl2": ((1, 2, 2), -3.35, -0.00095),
    "SiCl2": ((1, 0, 2), -1.75, 0.00037),
}
MINOR = {
    "SiCl3": ((1, 0, 3), -3.30, -0.00036),
    "SiH3Cl": ((1, 3, 1), -1.47, -0.00079),
    "H": ((0, 1, 0), 2.30, 0.00060),
}


def tables(data, temperature):
    atoms = np.array([row[0] for row in data.values()], float).T
    gibbs = np.array([row[1] - temperature * row[2] for row in data.values()])
    return atoms, gibbs


def potentials(n, g0, is_gas, kt):
    mu = np.array(g0, float)
    gas = n[is_gas]
    mu[is_gas] += kt * np.log(gas / gas.sum() * P_BAR)
    return mu


def minimise(atoms, g0, is_gas, budget, kt=KT, seed=0.1 * X_FEED):
    """Minimise total G over all amounts that conserve the elements."""
    k, size = atoms.shape
    basis, rest = atoms[:, :k], atoms[:, k:]
    moves = np.vstack([-np.linalg.solve(basis, rest), np.eye(size - k)])
    free = np.full(size - k, seed)
    n = np.concatenate([np.linalg.solve(basis, budget - rest @ free), free])
    assert np.all(n[is_gas] > 0)
    for _ in range(400):
        mu = potentials(n, g0, is_gas, kt)
        slope = moves.T @ mu
        if np.max(np.abs(slope)) < 1e-11:
            return n
        curvature = np.zeros((size, size))
        block = kt * (np.diag(1 / n[is_gas]) - 1 / n[is_gas].sum())
        curvature[np.ix_(is_gas, is_gas)] = block
        step = moves @ np.linalg.solve(moves.T @ curvature @ moves, -slope)
        worst = np.max(-step[is_gas] / n[is_gas])
        t = min(1.0, 0.9 / worst) if worst > 0 else 1.0
        total = n @ mu
        for _ in range(60):
            trial = n + t * step
            if trial @ potentials(trial, g0, is_gas, kt) <= total + 1e-13:
                break
            t /= 2
        n = trial
    raise RuntimeError("minimisation did not converge")


ATOMS, G0 = tables(DATA, T)
GAS = np.arange(len(G0)) != SOLID
BUDGET = np.array([X_FEED, 2 * (1 - X_FEED), 4 * X_FEED])


def amounts(g0):
    return minimise(ATOMS, g0, GAS, BUDGET)


def with_mismatch(d):
    g = G0.copy()
    g[SOLID] += d
    return g


def net_yield(d):
    return amounts(with_mismatch(d))[SOLID] / X_FEED


# Reactions Si + HCl -> chlorosilane + H2, balanced by hand (order as in DATA)
REACTIONS = np.array([
    [2, -4, -1, 1, 0, 0, 0],
    [1, -3, -1, 0, 1, 0, 0],
    [0, -2, -1, 0, 0, 1, 0],
    [1, -2, -1, 0, 0, 0, 1]], float)


def mass_action_yield(g0, activity=1.0):
    """Net yield from equilibrium constants and a given solid activity."""
    constants_k = np.exp(-(REACTIONS @ g0) / KT)

    def pressures(logs):
        h2, hcl = np.exp(logs)
        silanes = (activity * constants_k * h2 ** (-REACTIONS[:, 0])
                   * hcl ** (-REACTIONS[:, 1]))
        return h2, hcl, silanes

    def residual(logs):
        h2, hcl, s = pressures(logs)
        chlorine = hcl + s @ np.array([4, 3, 2, 2])
        hydrogen = 2 * h2 + hcl + s @ np.array([0, 1, 2, 0])
        ratio = 4 * X_FEED / (2 * (1 - X_FEED))
        return [(h2 + hcl + s.sum()) / P_BAR - 1,
                chlorine / hydrogen / ratio - 1]

    answer = root(residual, np.log([0.98, 0.01]), tol=1e-12)
    assert np.max(np.abs(residual(answer.x))) < 1e-9
    h2, hcl, s = pressures(answer.x)
    return 1 - 4 * s.sum() / (hcl + s @ np.array([4, 3, 2, 2]))


# Element offsets: G(T) minus enthalpy at 298.15 K, with absolute entropy
THETA_SI = 640.0
H2_MODEL = (2.016, 88.0, 6300.0)
CL2_MODEL = (70.9, 0.35, 800.0)


def debye3(x):
    return 3 / x**3 * quad(lambda y: y**3 / np.expm1(y) if y else 0.0, 0, x)[0]


def silicon_offset(t):
    x = THETA_SI / t
    free_energy = K_B * t * (3 * np.log(-np.expm1(-x)) - debye3(x))
    return free_energy - 3 * K_B * T_REF * debye3(THETA_SI / T_REF)


def diatomic_offset(t, model):
    """Half the molecular value: offset per atom, at 1 bar."""
    mass, rot, vib = model
    wave = 2 * np.pi * mass * const.atomic_mass * const.k * t / const.h**2
    q_trans = wave**1.5 * const.k * t / const.bar
    g = -K_B * t * (np.log(q_trans) + np.log(t / (2 * rot))
                    - np.log(-np.expm1(-vib / t)))
    h_ref = K_B * (3.5 * T_REF + vib / np.expm1(vib / T_REF))
    return (g - h_ref) / 2


OFFSET_FUNCTIONS = [silicon_offset,
                    lambda t: diatomic_offset(t, H2_MODEL),
                    lambda t: diatomic_offset(t, CL2_MODEL)]
C = np.array([f(T) for f in OFFSET_FUNCTIONS])

# The enthalpy obtained from each offset must vanish at 298.15 K
for f in OFFSET_FUNCTIONS:
    dt = 0.05
    slope = (f(T_REF + dt) / (T_REF + dt) - f(T_REF - dt) / (T_REF - dt))
    assert abs(-T_REF**2 * slope / (2 * dt)) < 1e-5


# Silicon offset again, from heat-capacity integrals
def heat_capacity(t):
    top = min(THETA_SI / t, 80.0)
    part = quad(lambda y: y**4 / (4 * np.sinh(y / 2)**2) if y else 0.0, 0, top)
    return 9 * K_B * (t / THETA_SI)**3 * part[0]


heat = quad(heat_capacity, T_REF, T)[0]
entropy = (quad(lambda t: heat_capacity(t) / t, 2, T_REF)[0]
           + quad(lambda t: heat_capacity(t) / t, T_REF, T)[0])
assert abs(heat - T * entropy - C[0]) < 1e-5

# Common shift: same amounts, shifted potentials, constant change of total G
base = amounts(G0)
base_yield = base[SOLID] / X_FEED
shifted_data = G0 + ATOMS.T @ C
shifted = amounts(shifted_data)
assert np.max(np.abs(shifted / base - 1)) < 1e-7
mu_base = potentials(base, G0, GAS, KT)
mu_shifted = potentials(shifted, shifted_data, GAS, KT)
element_mu = np.linalg.solve(ATOMS[:, :3].T, mu_base[:3])
element_mu_shifted = np.linalg.solve(ATOMS[:, :3].T, mu_shifted[:3])
assert np.allclose(element_mu_shifted - element_mu, C, atol=1e-8)
total_shift = shifted @ mu_shifted - base @ mu_base
assert abs(total_shift - C @ BUDGET) < 1e-9
assert abs(mass_action_yield(shifted_data) - base_yield) < 1e-7
assert abs(mass_action_yield(G0) - base_yield) < 1e-7

# Converse: element shifts exhaust all shifts that keep every K
assert np.max(np.abs(REACTIONS @ ATOMS.T)) == 0
ranks = np.linalg.matrix_rank(REACTIONS) + np.linalg.matrix_rank(ATOMS)
assert ranks == len(G0)
per_molecule_yield = amounts(G0 + 0.1 * GAS)[SOLID] / X_FEED
assert abs(per_molecule_yield - base_yield) > 0.01

# Unequal shifts: only the silicon mismatch acts, as a solid activity
solid_only = net_yield(C[0])
gas_only_data = shifted_data.copy()
gas_only_data[SOLID] = G0[SOLID]
gas_only = amounts(gas_only_data)[SOLID] / X_FEED
assert abs(gas_only - net_yield(-C[0])) < 1e-7
for d in (C[0], -0.05, 0.05, -C[0]):
    assert abs(mass_action_yield(G0, np.exp(d / KT)) - net_yield(d)) < 1e-7
harmless_data = G0 + GAS * (ATOMS.T @ np.array([0, C[1], C[2]]))
harmless = amounts(harmless_data)[SOLID] / X_FEED
assert abs(harmless - base_yield) < 1e-7
assert solid_only > base_yield > gas_only

# Compound solid: opposite mismatches of its two elements cancel
# Rows Ga, As, H, Cl; columns H2, HCl, GaAs(s), As2, GaCl, As4
compound = np.array([[0, 0, 1, 0, 1, 0], [0, 0, 1, 2, 0, 4],
                     [2, 1, 0, 0, 0, 0], [0, 1, 0, 0, 1, 0]], float)
compound_g = np.array([0.0, -1.0, -0.5, 0.6, -1.3, 0.3])
compound_gas = np.arange(6) != SOLID


def compound_deposit(c_ga, c_as):
    g = compound_g + compound_gas * (compound.T @ np.array([c_ga, c_as, 0, 0]))
    feed = np.array([0.05, 0.15, 1.9, 0.1])
    return minimise(compound, g, compound_gas, feed, seed=0.01)[SOLID]


gaas_base = compound_deposit(0, 0)
gaas_cancel = compound_deposit(0.2, -0.2)
gaas_same = compound_deposit(0.2, 0.2)
assert abs(gaas_cancel - gaas_base) < 1e-8
assert abs(gaas_same - gaas_base) > 1e-3

# Monotonic deposit, envelope theorem and linear response
scan = [net_yield(d) for d in np.linspace(-0.5, 0.5, 21)]
assert np.all(np.diff(scan) < 0)


def minimum_gibbs(d):
    g = with_mismatch(d)
    n = amounts(g)
    return n @ potentials(n, g, GAS, KT)


h = 1e-4
envelope = (minimum_gibbs(h) - minimum_gibbs(-h)) / (2 * h)
assert abs(envelope - base[SOLID]) < 1e-6
gas_atoms, gas_n = ATOMS[:, GAS], base[GAS]
m = (gas_atoms * gas_n) @ gas_atoms.T / KT
b = gas_atoms @ gas_n
system = np.array([[m[1, 1], m[1, 2], b[1]],
                   [m[2, 1], m[2, 2], b[2]],
                   [b[1], b[2], 0.0]])
d_h, d_cl, d_log_n = np.linalg.solve(system, -np.array([m[1, 0], m[2, 0], b[0]]))
response = -(m[0] @ np.array([1, d_h, d_cl]) + b[0] * d_log_n) / X_FEED
numerical = (net_yield(h) - net_yield(-h)) / (2 * h)
assert abs(response / numerical - 1) < 1e-4

# Turning point from a gas equilibrated without any solid
closed_atoms, closed_g = ATOMS[:, GAS], G0[GAS]
all_gas = np.ones(len(closed_g), bool)
closed = minimise(closed_atoms, closed_g, all_gas, BUDGET)
closed_mu = potentials(closed, closed_g, all_gas, KT)
driving = np.linalg.solve(closed_atoms[:, :3].T, closed_mu[:3])[0] - G0[SOLID]
turning = brentq(net_yield, -0.5, 0.5, xtol=1e-10)
assert abs(driving - turning) < 1e-7

# Sizes of neglected effects
wide_atoms, wide_g = tables({**DATA, **MINOR}, T)
wide_gas = np.arange(len(wide_g)) != SOLID
wide_yield = minimise(wide_atoms, wide_g, wide_gas, BUDGET)[SOLID] / X_FEED
hot_g = tables(DATA, T + 10)[1]
hot = minimise(ATOMS, hot_g, GAS, BUDGET, kt=K_B * (T + 10))[SOLID] / X_FEED
dichloride = G0.copy()
dichloride[6] += 0.05
dichloride_yield = amounts(dichloride)[SOLID] / X_FEED
extra_cp = 0.3 * K_B * ((T - T_REF) - T * np.log(T / T_REF))
covolume = 100.0
imperfection = P_TORR * const.torr * covolume * 1e-30 / (const.k * T)
diffusivity, height, length, speed = 5.0, 3.0, 30.0, 30.0

print(f"Temperature {T:.0f} K; pressure {P_TORR:.0f} Torr; kT {KT:.5f} eV")
print(f"SiCl4 in H2 feed: {100 * X_FEED:.1f} %")
print("Rough formation data: enthalpy eV, entropy meV/K, Gibbs energy eV")
for (name, row), g in zip(DATA.items(), G0):
    print(f"  {name:8s} {row[1]:7.3f} {1000 * row[2]:7.3f} {g:8.4f}")
print(f"Debye temperature of Si: {THETA_SI:.0f} K")
for name, model in (("H2", H2_MODEL), ("Cl2", CL2_MODEL)):
    print(f"{name}: mass {model[0]} u, rotation {model[1]} K, "
          f"vibration {model[2]:.0f} K")
for name, value in zip(("Si", "H", "Cl"), C):
    print(f"Offset per {name} atom: {value:.4f} eV")
to_kj = const.e * const.N_A / 1000
print(f"Si offset converted: {C[0] * to_kj:.2f} kJ/mol")
print("Partial pressures at correct equilibrium, Torr")
for name, n, gas in zip(DATA, base, GAS):
    if gas:
        print(f"  {name:8s} {n / base[GAS].sum() * P_TORR:.4f}")
print(f"Net Si yield, original data: {100 * base_yield:.3f} %")
print(f"Net Si yield, common shift: {100 * shifted[SOLID] / X_FEED:.3f} %")
print(f"Total G shift per feed molecule: {total_shift:.5f} eV")
print(f"Yield, only solid shifted: {100 * solid_only:.3f} %")
print(f"Yield, only gas shifted: {100 * gas_only:.3f} %")
print(f"Yield, only H and Cl in gas shifted: {100 * harmless:.3f} %")
print(f"Yield, +0.1 eV per gas molecule: {100 * per_molecule_yield:.3f} %")
print(f"Solid activity, only solid shifted: {np.exp(C[0] / KT):.5f}")
print(f"Solid activity, only gas shifted: {np.exp(-C[0] / KT):.3f}")
for d in (-0.10, -0.05, 0.05, 0.10):
    print(f"Yield at mismatch {d:+.2f} eV: {100 * net_yield(d):.3f} %")
print(f"Yield slope at zero mismatch: {response:.4f} per eV")
print(f"Growth-to-etching mismatch: {turning:.5f} eV")
print(f"GaAs model deposit, no shift: {gaas_base:.6f} per feed unit")
print(f"GaAs, gas Ga +0.2, As -0.2 eV: {gaas_cancel:.6f} per feed unit")
print(f"GaAs, gas Ga +0.2, As +0.2 eV: {gaas_same:.6f} per feed unit")
print("Neglected effects (changes of yield in percentage points)")
print(f"  SiCl3, SiH3Cl, H added: {100 * (wide_yield - base_yield):+.3f}")
print(f"  SiCl2 Gibbs energy +0.05 eV: "
      f"{100 * (dichloride_yield - base_yield):+.3f}")
print(f"  Temperature +10 K: {100 * (hot - base_yield):+.3f}")
print(f"  Si offset if heat capacity is 0.3 k higher: {extra_cp:+.4f} eV")
print(f"  Gas imperfection pb/kT, b = {covolume:.0f} A^3: {imperfection:.2e}")
print(f"  Rough D {diffusivity:.0f} cm2/s, channel {height:.0f} cm high: "
      f"diffusion time {height**2 / diffusivity:.2f} s")
print(f"  Rough length {length:.0f} cm, speed {speed:.0f} cm/s: "
      f"passage time {length / speed:.2f} s")
print("no test failed")
```

Output:

```
Temperature 1400 K; pressure 760 Torr; kT 0.12064 eV
SiCl4 in H2 feed: 1.0 %
Rough formation data: enthalpy eV, entropy meV/K, Gibbs energy eV
  H2         0.000   0.000   0.0000
  HCl       -0.970   0.070  -1.0680
  Si(s)      0.000   0.000   0.0000
  SiCl4     -6.850  -1.330  -4.9880
  SiHCl3    -5.150  -1.100  -3.6100
  SiH2Cl2   -3.350  -0.950  -2.0200
  SiCl2     -1.750   0.370  -2.2680
Debye temperature of Si: 640 K
H2: mass 2.016 u, rotation 88.0 K, vibration 6300 K
Cl2: mass 70.9 u, rotation 0.35 K, vibration 800 K
Offset per Si atom: -0.4960 eV
Offset per H atom: -1.1063 eV
Offset per Cl atom: -1.8139 eV
Si offset converted: -47.86 kJ/mol
Partial pressures at correct equilibrium, Torr
  H2       734.1594
  HCl      22.6389
  SiCl4    0.2456
  SiHCl3   0.6098
  SiH2Cl2  0.2612
  SiCl2    2.0850
Net Si yield, original data: 57.514 %
Net Si yield, common shift: 57.514 %
Total G shift per feed molecule: -2.26808 eV
Yield, only solid shifted: 98.638 %
Yield, only gas shifted: -52.689 %
Yield, only H and Cl in gas shifted: 57.514 %
Yield, +0.1 eV per gas molecule: 50.356 %
Solid activity, only solid shifted: 0.01639
Solid activity, only gas shifted: 61.024
Yield at mismatch -0.10 eV: 75.051 %
Yield at mismatch -0.05 eV: 66.982 %
Yield at mismatch +0.05 eV: 46.835 %
Yield at mismatch +0.10 eV: 35.224 %
Yield slope at zero mismatch: -2.0228 per eV
Growth-to-etching mismatch: 0.24272 eV
GaAs model deposit, no shift: 0.028904 per feed unit
GaAs, gas Ga +0.2, As -0.2 eV: 0.028904 per feed unit
GaAs, gas Ga +0.2, As +0.2 eV: 0.048998 per feed unit
Neglected effects (changes of yield in percentage points)
  SiCl3, SiH3Cl, H added: -0.710
  SiCl2 Gibbs energy +0.05 eV: +6.366
  Temperature +10 K: +0.591
  Si offset if heat capacity is 0.3 k higher: -0.0275 eV
  Gas imperfection pb/kT, b = 100 A^3: 5.24e-04
  Rough D 5 cm2/s, channel 3 cm high: diffusion time 1.80 s
  Rough length 30 cm, speed 30 cm/s: passage time 1.00 s
no test failed
```
